# Finding Density Critical Points and Bond Paths by Eigenvector Following: test program

```python
"""Critical points and bond paths of a Gaussian-basis electron density.

Result under test: eigenvector-following steps q_i = -F_i/(b_i-lambda) find
critical points of chosen signature (b, F: Hessian eigenvalues and projected
gradient; lambda: block shift). Inside a sphere on which the density falls
outward, attractors - bonds + rings - cages = 1. Ascending paths from bond
points end at attractors. The number k counts maximised directions:
3 attractor, 2 bond, 1 ring, 0 cage. Atomic units unless labelled.
Molecule: tetrahedrane, fixed geometry, RHF/6-31G* with Cartesian d functions.
"""
from itertools import combinations, permutations, product
import numpy as np
from numpy.linalg import norm
from scipy import constants, integrate, optimize
from pyscf import gto, scf

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
CC, CH = 1.46, 1.06
SPHERE = 6.0
STEP_CAP = 0.25
CAPTURE = 0.05
START = 2e-3
PATH_TOL = 1e-7
NAMES = {3: "attractor", 2: "bond", 1: "ring", 0: "cage"}

corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
carbons = corners * CC / np.sqrt(8)
hydrogens = carbons * (1 + CH / norm(carbons[0]))
nuclei = np.vstack([carbons, hydrogens]) / BOHR
symbols = ["C"] * 4 + ["H"] * 4
mol = gto.M(atom=[(s, tuple(r)) for s, r in zip(symbols, nuclei)],
            unit="Bohr", basis="6-31g*", cart=True, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.conv_tol_grad = 1e-6
energy = mf.kernel()
assert mf.converged
occupied = mf.mo_coeff[:, mf.mo_occ > 0]

# Flatten the basis into primitives; weights maps primitives to orbitals.
centres, alphas, powers, weights = [], [], [], []
ao_index = 0
for shell in range(mol.nbas):
    l = mol.bas_angular(shell)
    exps = mol.bas_exp(shell)
    coefs = mol.bas_ctr_coeff(shell) * gto.mole.gto_norm(l, exps)[:, None]
    angular = {0: np.sqrt(1 / (4 * np.pi)),
               1: np.sqrt(3 / (4 * np.pi))}.get(l, 1.0)
    parts = [(i, j, l - i - j) for i in range(l, -1, -1)
             for j in range(l - i, -1, -1)]
    for column in coefs.T:
        for part in parts:
            for a, c in zip(exps, column):
                centres.append(mol.atom_coord(mol.bas_atom(shell)))
                alphas.append(a)
                powers.append(part)
                weights.append(c * angular * occupied[ao_index])
            ao_index += 1
assert ao_index == mol.nao
centres, alphas = np.array(centres), np.array(alphas)
powers, weights = np.array(powers), np.array(weights)


def differentiate(poly):
    """Polynomial part of d/dx [p(x) exp(-alpha x^2)]."""
    out = np.zeros_like(poly)
    out[:-1] += np.arange(1, 5)[:, None, None, None] * poly[1:]
    out[1:] -= 2 * alphas * poly[:-1]
    return out


monomial = np.array([(powers.T == j).astype(float)[:, None, :]
                     for j in range(5)])
polys = [monomial, differentiate(monomial)]
polys.append(differentiate(polys[1]))


def density(points, order=2):
    """Density, gradient and (order 2) Hessian at an array of points."""
    dx = (points[:, None, :] - centres).transpose(2, 0, 1)
    gauss = np.exp(-alphas * (dx**2).sum(axis=0))
    factor = []
    for d in range(order + 1):
        value = polys[d][2 + d]
        for j in range(1 + d, -1, -1):
            value = value * dx + polys[d][j]
        factor.append(value)
    first = [f[0] * gauss for f in factor]

    def orbital(a, b, c):
        return (first[a] * factor[b][1] * factor[c][2]) @ weights

    phi = orbital(0, 0, 0)
    dphi = [orbital(*row) for row in np.eye(3, dtype=int)]
    rho = 2 * (phi**2).sum(axis=1)
    grad = np.array([4 * (phi * d).sum(axis=1) for d in dphi]).T
    if order < 2:
        return rho, grad, None
    hess = np.empty((len(points), 3, 3))
    for i in range(3):
        for j in range(i, 3):
            second = orbital(*(np.eye(3, dtype=int)[i]
                               + np.eye(3, dtype=int)[j]))
            hess[:, i, j] = hess[:, j, i] = 4 * (
                dphi[i] * dphi[j] + phi * second).sum(axis=1)
    return rho, grad, hess


def library_density(points):
    phi = mol.eval_gto("GTOval_cart", points) @ occupied
    return 2 * (phi**2).sum(axis=1)


def library_gradient(point):
    phi = mol.eval_gto("GTOval_cart_deriv1", point[None, :]) @ occupied
    return 4 * (phi[0] * phi[1:]).sum(axis=(1, 2))


def follow_step(grad, hess, k):
    """Eigenvector-following step in the eigenbasis; k=None: plain Newton."""
    b, vec = np.linalg.eigh(hess)
    force = np.einsum("nij,ni->nj", vec, grad)
    shift = np.zeros_like(b)
    if k is not None:
        for modes, pick in ((np.arange(k), -1), (np.arange(k, 3), 0)):
            m = len(modes)
            if m == 0:
                continue
            aug = np.zeros((len(b), m + 1, m + 1))
            idx = np.arange(m)
            aug[:, idx, idx] = b[:, modes]
            aug[:, idx, m] = force[:, modes]
            aug[:, m, idx] = force[:, modes]
            root = np.linalg.eigvalsh(aug)[:, pick]
            shift[:, modes] = root[:, None]
    denom = b - shift
    if k is not None:
        denom[:, :k] = np.minimum(denom[:, :k], -1e-13)
        denom[:, k:] = np.maximum(denom[:, k:], 1e-13)
    q = -force / denom
    length = norm(q, axis=1)
    q = q * np.minimum(1, STEP_CAP / np.maximum(length, 1e-30))[:, None]
    return b, vec, force, shift, q


def search(seeds, k):
    """Run all seeds together; return the converged points."""
    x = np.array(seeds, float)
    active, done = np.arange(len(x)), []
    for _ in range(80):
        if len(active) == 0:
            break
        _, grad, hess = density(x[active])
        b, vec, force, _, q = follow_step(grad, hess, k)
        newton = -force / b
        conv = norm(newton, axis=1) < 1e-8
        q = np.where(conv[:, None], newton, q)
        x[active] += np.einsum("nij,nj->ni", vec, q)
        done.extend(active[conv])
        inside = norm(x[active], axis=1) < SPHERE
        active = active[~conv & inside]
    return x[np.array(done, dtype=int)]


def merge(points, known):
    for p in points:
        if not known or norm(np.array(known) - p, axis=1).min() > 1e-3:
            known.append(p)
    return known


def signature(points):
    if len(points) == 0:
        return np.zeros(0, int)
    return (np.linalg.eigvalsh(density(np.array(points))[2]) < 0).sum(axis=1)


def tally(points):
    kinds = signature(points)
    return [int((kinds == k).sum()) for k in (3, 2, 1, 0)]


# Analytic derivatives against differences of library density values.
pairs = np.array([nuclei[list(c)].mean(axis=0)
                  for c in combinations(range(8), 2)])
triples = np.array([nuclei[list(c)].mean(axis=0)
                    for c in combinations(range(8), 3)])
probe = pairs + np.array([0.10, 0.05, -0.07])
rho_p, grad_p, hess_p = density(probe)
near = np.vstack([probe, nuclei + 0.01])
assert np.allclose(density(near)[0], library_density(near), rtol=1e-9)
h, unit = 1e-3, np.eye(3)
grad_fd = np.array([(library_density(probe + h * e)
                     - library_density(probe - h * e)) / (2 * h)
                    for e in unit]).T
hess_fd = np.array([[(library_density(probe + h * (u + v))
                      - library_density(probe + h * (u - v))
                      - library_density(probe - h * (u - v))
                      + library_density(probe - h * (u + v))) / (4 * h * h)
                     for v in unit] for u in unit]).transpose(2, 0, 1)
grad_dev = abs(grad_fd - grad_p).max()
hess_dev = abs(hess_fd - hess_p).max()
assert grad_dev < 1e-4 and hess_dev < 2e-4  # truncation of order h^2

print(f"CC and CH distances: {CC:.2f}, {CH:.2f} angstrom")
print(f"RHF energy: {energy:.6f} hartree; basis functions: {mol.nao}; "
      f"primitives: {len(alphas)}")
print(f"largest gradient deviation from differences: {grad_dev:.1e} e/bohr^4")
print(f"largest Hessian deviation from differences: {hess_dev:.1e} e/bohr^5")

# Grid is displaced from the symmetry centre on purpose.
axis = np.arange(-4.0, 4.01, 1.0)
grid = np.array(list(product(axis, repeat=3))) + np.array([0.13, 0.21, 0.34])
grid = grid[density(grid, 1)[0] > 0.01]
_, grad_g, hess_g = density(grid)
for k in range(4):
    b, _, _, shift, _ = follow_step(grad_g, hess_g, k)
    assert np.all((b - shift)[:, :k] <= 1e-10)
    assert np.all((b - shift)[:, k:] >= -1e-10)

# One ring search in detail, from the centroid of three carbon nuclei.
x = nuclei[:3].mean(axis=0)[None, :]
history = []
for iteration in range(80):
    _, grad, hess = density(x)
    b, vec, force, shift, q = follow_step(grad, hess, 1)
    history.append(norm(grad))
    if iteration == 0:
        secular = [force[0, 0]**2 / (shift[0, 0] - b[0, 0]),
                   (force[0, 1:]**2 / (shift[0, 1:] - b[0, 1:])).sum()]
        assert np.allclose(secular, shift[0, :2], atol=1e-10)
        print("ring seed, distance from centre:", f"{norm(x):.5f} bohr")
        print("  first-step eigenvalues b (e/bohr^5):", np.round(b[0], 5))
        print("  first-step |F| (e/bohr^4):", np.round(abs(force[0]), 5))
        print("  first-step shifts lambda (e/bohr^5):", np.round(shift[0], 6))
        print("  first-step |q| by mode (bohr):", np.round(abs(q[0]), 5))
    if norm(force / b) < 1e-8:
        break
    x = x + np.einsum("nij,nj->ni", vec, q)
ring_example = x[0]
assert norm(force / b) < 1e-8 and signature(x)[0] == 1
print("  |gradient| by iteration (e/bohr^4):",
      " ".join(f"{v:.1e}" for v in history))

# Quadratic convergence: one step from two small displacements.
direction = np.array([0.60, 0.48, 0.64])
errors = []
for size in (4e-3, 2e-3):
    trial = (ring_example + size * direction)[None, :]
    _, grad, hess = density(trial)
    _, vec, _, _, q = follow_step(grad, hess, 1)
    errors.append(norm(trial + np.einsum("nij,nj->ni", vec, q)
                       - ring_example))
ratio = errors[0] / errors[1]
assert 3.4 < ratio < 4.7
print(f"one-step errors from 0.004 and 0.002 bohr: {errors[0]:.2e}, "
      f"{errors[1]:.2e} bohr; ratio {ratio:.2f}")

# Full search, with the catalogue reported after every seed family.
catalogue = []
print("catalogue after each seed family: attractor/bond/ring/cage, index sum")
for label, seeds, targets in (("nuclei", nuclei, [3]), ("pairs", pairs, [2]),
                              ("triples", triples, [1]),
                              ("grid", grid, [0, 1, 2, 3])):
    hits = []
    for k in targets:
        found = search(seeds, k)
        hits.append(int((signature(found) == k).sum()))
        merge(found, catalogue)
    counts = tally(catalogue)
    index_sum = counts[0] - counts[1] + counts[2] - counts[3]
    print(f"  {label}: {len(seeds)} seeds, {counts}, sum {index_sum}")
print("grid seeds reaching their target, attractor/bond/ring/cage:",
      hits[::-1])
print("plain Newton from the same grid, attractor/bond/ring/cage:",
      tally(search(grid, None)))

catalogue = np.array(catalogue)
rho, _, hess = density(catalogue)
eig, vectors = np.linalg.eigh(hess)
kinds = (eig < 0).sum(axis=1)
assert abs(eig).min() > 1e-4
assert index_sum == 1

# Boundary condition of the index theorem, sampled on the sphere.
n_sphere = 2000
z = 1 - (2 * np.arange(n_sphere) + 1) / n_sphere
angle = np.pi * (1 + np.sqrt(5)) * np.arange(n_sphere)
rays = np.column_stack([np.sqrt(1 - z*z) * np.cos(angle),
                        np.sqrt(1 - z*z) * np.sin(angle), z])
radial = (density(SPHERE * rays, 1)[1] * rays).sum(axis=1)
assert radial.max() < 0
print(f"largest radial slope at {SPHERE:.1f} bohr: "
      f"{radial.max():.2e} e/bohr^4")

# The catalogue must be closed under all 24 tetrahedral operations.
for order in permutations(range(3)):
    for signs in [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]:
        image = catalogue[:, order] * np.array(signs)
        gap = norm(image[:, None] - catalogue[None], axis=2).min(axis=1)
        assert gap.max() < 1e-3

# A different root finder, random starts, and the library gradient.
rng = np.random.default_rng(7)
recovered = set()
for start in rng.uniform(-3.5, 3.5, (200, 3)):
    root = optimize.root(library_gradient, start, method="hybr").x
    if not np.all(np.isfinite(root)) or norm(root) > SPHERE:
        continue
    _, g_root, h_root = density(root[None, :])
    b_root, v_root = np.linalg.eigh(h_root[0])
    if norm((v_root.T @ g_root[0]) / b_root) > 1e-4:
        continue
    gap = norm(catalogue - root, axis=1)
    assert gap.min() < 1e-3
    recovered.add(int(gap.argmin()))
print(f"separate random search: {len(recovered)} of {len(catalogue)} "
      "points recovered, no new point")

print("classes: kind, count, radius (bohr), density (e/bohr^3), "
      "eigenvalues (e/bohr^5)")
left = list(range(len(catalogue)))
while left:
    i = left[0]
    same = [j for j in left if kinds[j] == kinds[i]
            and abs(rho[j] - rho[i]) < 1e-3 * rho[i]]
    values = " ".join(f"{v:.4g}" for v in eig[i])
    print(f"  {NAMES[kinds[i]]}, {len(same)}, {norm(catalogue[i]):.4f}, "
          f"{rho[i]:.5f}, {values}")
    left = [j for j in left if j not in same]

attractors = catalogue[kinds == 3]
to_nucleus = norm(attractors[:, None] - nuclei[None], axis=2)
owner = to_nucleus.argmin(axis=1)
tags = [symbols[owner[i]] if to_nucleus[i].min() < 0.1 else "X"
        for i in range(len(attractors))]
for element in ("C", "H"):
    shift_max = max(to_nucleus[i].min() for i in range(len(tags))
                    if tags[i] == element)
    print(f"{element} maximum displaced from nucleus by {shift_max:.2e} bohr")

# Inside the capture balls the gradient points closer to the attractor.
for centre in attractors:
    for radius in (0.001, 0.005, 0.01, 0.02, 0.035, CAPTURE):
        offsets = radius * rays[::20]
        slope = density(centre + offsets, 1)[1]
        assert np.all((slope * offsets).sum(axis=1) < 0)


def unit_field(point):
    grad = density(point[None, :], 1)[1][0]
    return grad / norm(grad)


def trace(point):
    """Adaptive ascent; returns arc length, attractor, accepted steps."""
    y, s, step, steps, rejected = point, 0.0, START / 2, [], 0
    k1 = unit_field(y)
    for _ in range(5000):
        gaps = norm(attractors - y, axis=1)
        if gaps.min() < CAPTURE:
            return s + gaps.min(), int(gaps.argmin()), steps, rejected
        step = min(step, 0.1, 0.5 * gaps.min())
        k2 = unit_field(y + step * k1 / 2)
        k3 = unit_field(y + 3 * step * k2 / 4)
        new = y + step * (2 * k1 + 3 * k2 + 4 * k3) / 9
        k4 = unit_field(new)
        lower = y + step * (7*k1/24 + k2/4 + k3/3 + k4/8)
        error = max(norm(new - lower), 1e-16)
        if error <= PATH_TOL:
            y, s, k1 = new, s + step, k4
            steps.append(step)
        else:
            rejected += 1
        step *= min(3.0, max(0.2, 0.9 * (PATH_TOL / error)**(1 / 3)))
    raise RuntimeError("path did not reach an attractor")


paths = []
for i in np.where(kinds == 2)[0]:
    halves = [trace(catalogue[i] + sign * START * vectors[i][:, 2])
              for sign in (1, -1)]
    ends = [half[1] for half in halves]
    assert ends[0] != ends[1]
    length = sum(half[0] + START for half in halves)
    straight = norm(attractors[ends[0]] - attractors[ends[1]])
    assert length > straight - 1e-5
    paths.append((i, ends, length, straight, halves))
edges = sorted("-".join(sorted(f"{tags[e]}{owner[e] + 1}" for e in p[1]))
               for p in paths)
print("molecular graph:", " ".join(edges))


def reference_half(i, sign, end):
    """Half path by another integrator and a smaller starting offset."""
    def field(s, y):
        grad = library_gradient(y)
        return grad / norm(grad)

    def arrival(s, y):
        return norm(y - attractors[end]) - CAPTURE
    arrival.terminal = True
    offset = START / 4
    result = integrate.solve_ivp(
        field, (0, 6), catalogue[i] + sign * offset * vectors[i][:, 2],
        method="LSODA", rtol=1e-8, atol=1e-9, max_step=0.02, events=arrival)
    assert len(result.t_events[0]) == 1
    return result.t_events[0][0] + offset + CAPTURE


for wanted in ("CC", "CH"):
    path = next(p for p in paths
                if "".join(sorted(tags[e] for e in p[1])) == wanted)
    i, ends, length, straight, halves = path
    reference = sum(reference_half(i, sign, end)
                    for sign, end in zip((1, -1), ends))
    assert abs(reference - length) < 1e-4
    accepted = halves[0][2] + halves[1][2]
    print(f"{wanted} path length: {length:.4f} bohr = "
          f"{length * BOHR:.4f} angstrom; straight: {straight:.4f} bohr")
    print(f"  difference from separate integration: "
          f"{abs(reference - length):.1e} bohr")
    print(f"  accepted steps {len(accepted)}, rejected "
          f"{halves[0][3] + halves[1][3]}, step range "
          f"{min(accepted):.1e} to {max(accepted):.1e} bohr")
    print(f"  Laplacian {eig[i].sum():.4f} e/bohr^5; ellipticity "
          f"{eig[i, 0] / eig[i, 1] - 1:.4f}")
    if wanted == "CC":
        middle = nuclei[[owner[e] for e in ends]].mean(axis=0)
        outward = (catalogue[i] - middle) @ middle / norm(middle)
        print(f"  bond point outward from CC midpoint: {outward:.4f} bohr")
        base = catalogue[i] + START * vectors[i][:, 2]
        side, delta = vectors[i][:, 0], 1e-5
        rate = side @ (unit_field(base + delta * side)
                       - unit_field(base - delta * side)) / (2 * delta)
        predicted = eig[i, 0] / (eig[i, 2] * START)
        assert abs(rate / predicted - 1) < 0.02
        print(f"  transverse rate at {START:.3f} bohr: measured {rate:.2f}, "
              f"predicted {predicted:.2f} bohr^-1")

# Angle between neighbouring CC bond points seen from the first carbon.
arms = [catalogue[p[0]] - nuclei[0] for p in paths
        if all(tags[e] == "C" for e in p[1])
        and 0 in [owner[e] for e in p[1]]]


def degrees_between(u, v):
    return np.degrees(np.arccos(u @ v / norm(u) / norm(v)))


print(f"angle between bond points at C: "
      f"{degrees_between(arms[0], arms[1]):.2f} degrees; nuclear angle: "
      f"{degrees_between(nuclei[1]-nuclei[0], nuclei[2]-nuclei[0]):.2f}"
      " degrees")
print("OK")
```

It prints:

```
CC and CH distances: 1.46, 1.06 angstrom
RHF energy: -153.597841 hartree; basis functions: 68; primitives: 128
largest gradient deviation from differences: 3.6e-06 e/bohr^4
largest Hessian deviation from differences: 3.8e-05 e/bohr^5
ring seed, distance from centre: 0.56318 bohr
  first-step eigenvalues b (e/bohr^5): [-0.15234  0.2606   0.2606 ]
  first-step |F| (e/bohr^4): [0.02436 0.      0.     ]
  first-step shifts lambda (e/bohr^5): [ 0.0038 -0.     -0.    ]
  first-step |q| by mode (bohr): [0.156 0.    0.   ]
  |gradient| by iteration (e/bohr^4): 2.4e-02 6.9e-03 1.9e-04 1.6e-07 1.2e-13
one-step errors from 0.004 and 0.002 bohr: 2.82e-06, 7.06e-07 bohr; ratio 4.00
catalogue after each seed family: attractor/bond/ring/cage, index sum
  nuclei: 8 seeds, [8, 0, 0, 0], sum 8
  pairs: 28 seeds, [8, 10, 0, 0], sum -2
  triples: 56 seeds, [8, 10, 4, 0], sum 2
  grid: 229 seeds, [8, 10, 4, 1], sum 1
grid seeds reaching their target, attractor/bond/ring/cage: [69, 40, 22, 3]
plain Newton from the same grid, attractor/bond/ring/cage: [0, 29, 8, 1]
largest radial slope at 6.0 bohr: -1.58e-05 e/bohr^4
separate random search: 5 of 23 points recovered, no new point
classes: kind, count, radius (bohr), density (e/bohr^3), eigenvalues (e/bohr^5)
  attractor, 4, 1.6895, 117.90470, -1.452e+05 -1.452e+05 -1.452e+05
  attractor, 4, 3.6528, 0.41578, -6.207 -6.207 -5.538
  bond, 6, 1.1525, 0.25667, -0.3834 -0.3756 0.287
  bond, 4, 2.9861, 0.28735, -0.7822 -0.7822 0.4512
  ring, 4, 0.6897, 0.20302, -0.2282 0.2613 0.2613
  cage, 1, 0.0000, 0.18498, 0.1951 0.1951 0.1951
C maximum displaced from nucleus by 5.13e-06 bohr
H maximum displaced from nucleus by 3.99e-02 bohr
molecular graph: C1-C2 C1-C3 C1-C4 C1-H5 C2-C3 C2-C4 C2-H6 C3-C4 C3-H7 C4-H8
CC path length: 2.7979 bohr = 1.4806 angstrom; straight: 2.7590 bohr
  difference from separate integration: 1.8e-08 bohr
  accepted steps 182, rejected 18, step range 1.0e-03 to 3.9e-02 bohr
  Laplacian -0.4721 e/bohr^5; ellipticity 0.0208
  bond point outward from CC midpoint: 0.1770 bohr
  transverse rate at 0.002 bohr: measured -668.00, predicted -668.00 bohr^-1
CH path length: 1.9632 bohr = 1.0389 angstrom; straight: 1.9632 bohr
  difference from separate integration: 1.8e-15 bohr
  accepted steps 28, rejected 0, step range 1.0e-03 to 1.0e-01 bohr
  Laplacian -1.1133 e/bohr^5; ellipticity 0.0000
angle between bond points at C: 71.74 degrees; nuclear angle: 60.00 degrees
OK
```
